**Joint and marginalised fits of a film with linear nuisance parameters**

For data $d=f(\theta)+A\eta+\varepsilon$, with noise covariance $N$ and a Gaussian prior of mean $\mu$ and covariance $P$ on $\eta$, the program compares a joint fit of $(\theta,\eta)$ with a fit of $\theta$ alone using $C=N+APA^T$. Here $\theta$ is the thickness and refractive index of an HfO₂ film on silicon, $f$ is the logarithm of its reflectance, and $\eta$ describes lamp drift. The program asserts that estimates, minimum $\chi^2$, recovered drift and Gauss–Newton covariances agree within stated tolerances, and that the full-Hessian covariances agree in 50-digit arithmetic. It also asserts the Woodbury and determinant identities, the marginal density by direct integration, the limits of narrow and wide priors, and the scatter of 2000 simulated scans. Both fits give a thickness of 299.908 ± 0.067 nm for a true value of 300 nm, whereas ignoring the drift gives a real scatter of 1.46 nm. In a nearly degenerate second design the two fits also agree, but both stop at a local minimum that is not the lowest one. The error bars printed for this design, and the factor of about two between its Gauss–Newton and full-Hessian thickness variances, belong to that local minimum and don't characterise the design itself. When a gain multiplies raw reflectance, the determinant of $C$ depends on the film and shifts the marginal estimate slightly. The last lines of the output size effects missing from the model. For the magnitudes chosen, the largest is a thickness shift of 1.19 nm from 1 nm of interfacial oxide. The bandwidth and angular spread are uniform profiles of the stated full width and half-width, respectively. The silicon index change of 0.001 corresponds to about 2 to 3 K of warming, rather than the 5 K given in its label.

## Program and output

```python
# RESULT UNDER TEST
# Data d = f(theta) + A eta + noise, noise ~ N(0, N), eta ~ N(mu, P), with
# A, N, P independent of theta.  Integrating out eta gives a fit of theta alone
# with covariance C = N + A P A^T.  Its estimate and covariance equal the theta
# part of the joint fit of (theta, eta).
# theta = (film thickness in nm, film refractive index at 633 nm)
# f     = ln(reflectance) of an HfO2 film on silicon, s-polarised light
# eta   = constant, slope and curvature of the logarithmic lamp drift
# sin2  = squared sine of the angle of incidence
# Optical constants are rough typical values.
from functools import lru_cache
from types import SimpleNamespace
import numpy as np
from mpmath import mp
from scipy.optimize import least_squares, minimize_scalar
from scipy.special import logsumexp
from scipy.stats import multivariate_normal

mp.dps = 50
rng = np.random.default_rng(7)
wavelength = np.linspace(500.0, 850.0, 71)          # nm
n_data = wavelength.size
angle = 60.0                                      # degrees
SIN2 = float(np.sin(np.radians(angle))**2)
theta_true = np.array([300.0, 2.00])
start = np.array([298.0, 1.98])
dispersion = 1.5e4                                # nm^2
noise = 0.003                                     # standard deviation of ln R
x = (wavelength - 675.0) / 175.0
A = np.column_stack([np.ones(n_data), x, x**2])
mu = np.array([0.01, 0.0, 0.0])
prior_sd = np.array([0.02, 0.01, 0.005])
eta_true = np.array([0.025, -0.008, 0.004])
N = noise**2 * np.eye(n_data)
P = np.diag(prior_sd**2)
C = N + A @ P @ A.T
inv_N = np.eye(n_data) / noise**2
inv_C = np.linalg.inv(C)
L = np.linalg.cholesky(C)


def silicon_index(lam, fn=np):
    return fn.sqrt(1 + 10.7 * lam**2 / (lam**2 - 310.0**2))


def film_index(lam, n_ref, b=dispersion):
    return n_ref + b * (1 / lam**2 - 1 / 633.0**2)


def log_reflectance(theta, lam=wavelength, sin2=SIN2, fn=np):
    """Closed formula for one transparent film (sum of multiple reflections).
    fn supplies sqrt, cos and log: numpy, or mpmath for 50-digit values."""
    y0 = fn.sqrt(1 - sin2)
    yf = fn.sqrt(film_index(lam, theta[1])**2 - sin2)
    ys = fn.sqrt(silicon_index(lam, fn)**2 - sin2)
    top, bottom = (y0 - yf) / (y0 + yf), (yf - ys) / (yf + ys)
    cross = 2 * top * bottom * fn.cos(4 * np.pi * yf * theta[0] / lam)
    return fn.log((top**2 + bottom**2 + cross) / (1 + top**2 * bottom**2 + cross))


def jacobian(theta, sin2=SIN2):
    """Derivatives of ln R by the complex-step method."""
    h = 1e-30
    return np.column_stack([log_reflectance(theta + 1j * h * e, sin2=sin2).imag / h
                            for e in np.eye(2)])


def stack_reflectance(layers, n_sub, lam=wavelength, sin2=SIN2, pol="s"):
    """Layer-matrix reflectance; layers are (index, thickness), top first."""
    def admittance(n):
        c = np.sqrt(1 - sin2 / n**2 + 0j)
        return (n * c if pol == "s" else n / c), c
    E, H = np.ones(lam.size, complex), admittance(n_sub)[0]
    for n, thick in reversed(layers):
        y, c = admittance(n)
        d = 2 * np.pi * n * c * thick / lam
        E, H = (np.cos(d) * E - 1j * np.sin(d) / y * H,
                -1j * y * np.sin(d) * E + np.cos(d) * H)
    y0 = admittance(1.0)[0]
    return np.abs((y0 * E - H) / (y0 * E + H))**2


def gauss_newton(data, weight, first, iterations=8):
    theta = np.array(first, float)
    for _ in range(iterations):
        J = jacobian(theta)
        res = data - A @ mu - log_reflectance(theta)
        theta = theta + np.linalg.solve(J.T @ weight @ J, J.T @ weight @ res)
    return theta


def hessian(fun, point, steps):
    """Second derivatives from function values by central differences."""
    size = len(point)
    out = np.zeros((size, size), dtype=point.dtype)
    D = np.diag(steps)
    for i in range(size):
        for j in range(size):
            out[i, j] = (fun(point + D[i] + D[j]) - fun(point + D[i] - D[j])
                         - fun(point - D[i] + D[j]) + fun(point - D[i] - D[j])
                         ) / (4 * steps[i] * steps[j])
    return out


def refined_hessian(fun, point, steps):
    """Two step sizes combined so that the leading step error cancels."""
    return (4 * hessian(fun, point, steps / 2) - hessian(fun, point, steps)) / 3


# 50-digit versions of the fixed quantities
to_mp = np.vectorize(lambda v: mp.mpf(float(v)), otypes=[object])


def inverse_mp(M):
    """Gauss-Jordan inverse of a symmetric matrix of 50-digit numbers."""
    size = len(M)
    work = np.hstack([M, to_mp(np.eye(size))])
    for k in range(size):
        work[k] = work[k] / work[k, k]
        factor = work[:, k].copy()
        factor[k] = mp.mpf(0)
        work = work - factor[:, None] * work[k][None, :]
    return work[:, size:]


A_mp, mu_mp, lam_mp = to_mp(A), to_mp(mu), to_mp(wavelength)
prior_var_mp, noise_var_mp = to_mp(prior_sd)**2, mp.mpf(noise)**2
C_mp = np.dot(A_mp * prior_var_mp, A_mp.T)
for i in range(n_data):
    C_mp[i, i] = C_mp[i, i] + noise_var_mp
inv_C_mp = inverse_mp(C_mp)


@lru_cache(maxsize=None)
def model_mp(t, n, sin2):
    values = [log_reflectance((t, n), lam, sin2, mp) for lam in lam_mp]
    return np.array(values, dtype=object)


def curvature_mp(data, theta, sin2):
    """Full joint Hessian and both inverse curvatures of theta, in 50 digits."""
    data, theta = to_mp(data), to_mp(theta)

    def half_joint(p):
        gap = data - model_mp(p[0], p[1], sin2) - np.dot(A_mp, p[2:])
        prior = np.sum((p[2:] - mu_mp)**2 / prior_var_mp)
        return (np.dot(gap, gap) / noise_var_mp + prior) / 2

    def residual(th):
        return data - model_mp(th[0], th[1], sin2) - np.dot(A_mp, mu_mp)

    def half_reduced(th):
        r = residual(th)
        return np.dot(r, np.dot(inv_C_mp, r)) / 2

    best_eta = mu_mp + prior_var_mp * np.dot(A_mp.T, np.dot(inv_C_mp, residual(theta)))
    steps = to_mp(np.full(5, 1e-12))
    H_joint = hessian(half_joint, np.concatenate([theta, best_eta]), steps)
    H_reduced = hessian(half_reduced, theta, steps[:2])
    return H_joint.astype(float), inverse_mp(H_joint)[:2, :2], inverse_mp(H_reduced)


def compare_fits(sin2, truth, first, scan_noise):
    """Fit one scan jointly and with the enlarged covariance; test equality."""
    data = log_reflectance(truth, sin2=sin2) + A @ eta_true + scan_noise

    def joint_residual(p):
        gap = data - log_reflectance(p[:2], sin2=sin2) - A @ p[2:]
        return np.concatenate([gap / noise, (p[2:] - mu) / prior_sd])

    def joint_jacobian(p):
        return np.block([[-jacobian(p[:2], sin2) / noise, -A / noise],
                         [np.zeros((3, 2)), np.diag(1 / prior_sd)]])

    def reduced_residual(th):
        return np.linalg.solve(L, data - log_reflectance(th, sin2=sin2) - A @ mu)

    def reduced_jacobian(th):
        return -np.linalg.solve(L, jacobian(th, sin2))

    options = dict(method="lm", ftol=1e-15, xtol=1e-15, gtol=1e-15)
    joint = least_squares(joint_residual, np.concatenate([first, mu]),
                          jac=joint_jacobian, **options).x
    reduced = least_squares(reduced_residual, first, jac=reduced_jacobian,
                            **options).x
    info_joint = joint_jacobian(joint).T @ joint_jacobian(joint)
    info_red = reduced_jacobian(reduced).T @ reduced_jacobian(reduced)
    cov_all, cov_red = np.linalg.inv(info_joint), np.linalg.inv(info_red)
    cov_joint = cov_all[:2, :2]
    sd_all, sd = np.sqrt(np.diag(cov_all)), np.sqrt(np.diag(cov_red))
    unit = np.outer(sd, sd)
    chi2 = np.sum(joint_residual(joint)**2), np.sum(reduced_residual(reduced)**2)
    assert np.all(np.abs(joint[:2] - reduced) < 1e-5 * sd)
    assert np.allclose(cov_joint / unit, cov_red / unit, atol=1e-6)
    assert abs(chi2[0] - chi2[1]) < 1e-7
    gap = data - log_reflectance(reduced, sin2=sin2) - A @ mu
    eta = mu + P @ A.T @ inv_C @ gap
    assert np.allclose(eta, joint[2:], atol=1e-7)

    # Full curvature, including second derivatives of the model
    H_full, full_joint, full_red = curvature_mp(data, reduced, sin2)
    curvature_gap = np.max(np.abs((full_joint - full_red).astype(float)) / unit)
    assert curvature_gap < 1e-10
    width = np.sqrt(np.abs(np.diag(H_full)))
    condition = np.linalg.cond(H_full / np.outer(width, width))

    # What the same comparison gives in double precision, for two step sizes
    point = np.concatenate([reduced, eta])
    double_gap = []
    for scale in (1.0, 0.25):
        a = np.linalg.inv(refined_hessian(
            lambda p: 0.5 * np.sum(joint_residual(p)**2), point,
            scale / np.sqrt(np.diag(info_joint))))[:2, :2]
        b = np.linalg.inv(refined_hessian(
            lambda p: 0.5 * np.sum(reduced_residual(p)**2), reduced,
            scale / np.sqrt(np.diag(info_red))))
        double_gap.append(np.max(np.abs(a - b) / unit))
    return SimpleNamespace(data=data, joint=joint, reduced=reduced, eta=eta,
                           cov_joint=cov_joint, cov=cov_red, sd_all=sd_all, sd=sd,
                           chi2=chi2, full_joint=full_joint.astype(float),
                           full_red=full_red.astype(float), condition=condition,
                           curvature_gap=curvature_gap, double_gap=double_gap)


# Reflectance: closed formula against layer matrices
film = (film_index(wavelength, theta_true[1]), theta_true[0])
n_si = silicon_index(wavelength)
R_true = np.exp(log_reflectance(theta_true))
assert np.allclose(R_true, stack_reflectance([film], n_si), rtol=1e-10)
assert np.allclose(np.exp(log_reflectance(theta_true, sin2=0.0)),
                   stack_reflectance([film], n_si, sin2=0.0), rtol=1e-9)

# Woodbury identity and determinant factorisation against direct evaluation
K = np.linalg.inv(P) + A.T @ inv_N @ A
woodbury = inv_N - inv_N @ A @ np.linalg.solve(K, A.T @ inv_N)
woodbury_error = np.max(np.abs(woodbury - inv_C)) / np.max(np.abs(inv_C))
assert woodbury_error < 1e-9
logdet = lambda M: np.linalg.slogdet(M)[1]
assert abs(logdet(C) - logdet(N) - logdet(P) - logdet(K)) < 1e-7

# Main design, and a design that hardly separates thickness from index
scan_noise = noise * rng.normal(size=n_data)
main = compare_fits(SIN2, theta_true, start, scan_noise)
weak = compare_fits(0.0, np.array([150.0, 2.00]), np.array([147.0, 1.95]), scan_noise)
data, reduced, sd = main.data, main.reduced, main.sd

# Marginal density by direct integration over the three nuisance parameters
u = np.linspace(-7, 7, 29)
grid = np.array(np.meshgrid(u, u, u, indexing="ij")).reshape(3, -1)
spread = np.linalg.cholesky(np.linalg.inv(K))
integral_error = 0.0
for th in (reduced, reduced + np.array([0.3, -0.005])):
    gap = data - log_reflectance(th)
    centre = np.linalg.solve(K, A.T @ gap / noise**2 + mu / prior_sd**2)
    eta = centre[:, None] + spread @ grid
    log_like = (-0.5 * np.sum((gap[:, None] - A @ eta)**2, axis=0) / noise**2
                - n_data * np.log(noise * np.sqrt(2 * np.pi)))
    log_prior = (-0.5 * np.sum(((eta - mu[:, None]) / prior_sd[:, None])**2, axis=0)
                 - np.sum(np.log(prior_sd * np.sqrt(2 * np.pi))))
    cell = 3 * np.log(u[1] - u[0]) + np.log(np.linalg.det(spread))
    direct = logsumexp(log_like + log_prior) + cell
    formula = multivariate_normal.logpdf(data, log_reflectance(th) + A @ mu, C)
    integral_error = max(integral_error, abs(direct - formula))
assert integral_error < 1e-6

# Limits of the prior width
J = jacobian(reduced)
info_fixed, info_marg = J.T @ inv_N @ J, J.T @ inv_C @ J
sd_fixed = np.sqrt(np.diag(np.linalg.inv(info_fixed)))
q = np.linalg.qr(A)[0]
J_free = J - q @ (q.T @ J)
sd_free = noise * np.sqrt(np.diag(np.linalg.inv(J_free.T @ J_free)))


def sd_for_prior(scale):
    cov = N + scale**2 * A @ P @ A.T
    return np.sqrt(np.diag(np.linalg.inv(J.T @ np.linalg.solve(cov, J))))


assert np.allclose(sd_for_prior(1e3), sd_free, rtol=1e-4)
assert np.allclose(sd_for_prior(1e-4), sd_fixed, rtol=1e-4)
assert np.all(sd_fixed < sd) and np.all(sd < sd_free)

# Repeated scans: real scatter of the full fit and of the fit ignoring the drift
trials = 2000
fits, naive_fits = np.zeros((trials, 2)), np.zeros((trials, 2))
signal = log_reflectance(theta_true)
for k in range(trials):
    scan = (signal + A @ (mu + prior_sd * rng.normal(size=3))
            + noise * rng.normal(size=n_data))
    fits[k] = gauss_newton(scan, inv_C, theta_true, 4)
    naive_fits[k] = gauss_newton(scan, inv_N, theta_true, 4)
J0 = jacobian(theta_true)
sd_expected = np.sqrt(np.diag(np.linalg.inv(J0.T @ inv_C @ J0)))
G = np.linalg.solve(J0.T @ inv_N @ J0, J0.T @ inv_N)
sd_naive_real = np.sqrt(np.diag(G @ C @ G.T))
scatter, naive_scatter = fits.std(axis=0, ddof=1), naive_fits.std(axis=0, ddof=1)
# 2000 trials fix a standard deviation to 1.6 percent; about four times is allowed
assert np.allclose(scatter, sd_expected, rtol=0.07)
assert np.allclose(naive_scatter, sd_naive_real, rtol=0.07)
naive = gauss_newton(data, inv_N, start, 12)

# Case outside the theorem: a gain error multiplies raw reflectance, A = R(theta)
raw_noise, gain_sd = 0.03, 0.05


def raw_model(dt):
    return np.exp(log_reflectance(theta_true + np.array([dt, 0.0])))


def gain_profile(dt):
    R = raw_model(dt)
    g = (R @ (R_true - R)) / (R @ R + (raw_noise / gain_sd)**2)
    return np.sum((R_true - (1 + g) * R)**2) / raw_noise**2 + (g / gain_sd)**2


def gain_logdet(dt):
    R = raw_model(dt)
    return logdet(raw_noise**2 * np.eye(n_data) + gain_sd**2 * np.outer(R, R))


def gain_integral(dt):
    g = np.linspace(-0.4, 0.4, 4001)
    R = raw_model(dt)
    chi2 = np.sum((R_true[:, None] - np.outer(R, 1 + g))**2, axis=0) / raw_noise**2
    return -2 * logsumexp(-0.5 * (chi2 + (g / gain_sd)**2))


marginal_step = gain_integral(-5.0) - gain_integral(0.0)
profile_step = gain_profile(-5.0) - gain_profile(0.0)
logdet_step = gain_logdet(-5.0) - gain_logdet(0.0)
assert abs(marginal_step - profile_step - logdet_step) < 1e-7
search = dict(bounds=(-4.0, 3.5), method="bounded", options=dict(xatol=1e-9))
mode_joint = minimize_scalar(gain_profile, **search).x
mode_marg = minimize_scalar(lambda t: gain_profile(t) + gain_logdet(t), **search).x
slope = (gain_logdet(0.01) - gain_logdet(-0.01)) / 0.02
curve = (gain_profile(0.1) - 2 * gain_profile(0.0) + gain_profile(-0.1)) / 0.01
mode_shift, mode_predicted = mode_marg - mode_joint, -slope / curve
assert abs(mode_shift - mode_predicted) < 0.05 * abs(mode_predicted) + 1e-6

# Neglected effects: noiseless scans containing the effect, fitted without it
k_si = 0.07 * np.exp(-(wavelength - 500.0) / 120.0)
n_rough = np.sqrt((1 + film[0]**2) / 2)


def at_angle(degrees):
    return stack_reflectance([film], n_si, sin2=np.sin(np.radians(degrees))**2)


cone = np.mean([at_angle(angle + o) for o in np.linspace(-1, 1, 9)], axis=0)
band = np.mean([np.exp(log_reflectance(theta_true, wavelength + o))
                for o in np.linspace(-2.5, 2.5, 11)], axis=0)
film_b = (film_index(wavelength, theta_true[1], 1.1 * dispersion), theta_true[0])
effects = {
    "1 nm SiO2 (n=1.46) under film": stack_reflectance([film, (1.46, 1.0)], n_si),
    "1 nm half-dense top layer": stack_reflectance([(n_rough, 1.0), film], n_si),
    "silicon absorption": stack_reflectance([film], n_si + 1j * k_si),
    "stray light 0.0005 in R": R_true + 0.0005,
    "wavelength offset 0.2 nm": np.exp(log_reflectance(theta_true, wavelength + 0.2)),
    "bandwidth 5 nm": band,
    "angle offset 0.1 deg": at_angle(angle + 0.1),
    "angular spread +/-1 deg": cone,
    "p-polarised light 0.1 percent": 0.999 * R_true + 0.001 * stack_reflectance(
        [film], n_si, pol="p"),
    "film dispersion +10 percent": stack_reflectance([film_b], n_si),
    "silicon index +0.001 (about 5 K)": stack_reflectance([film], n_si + 0.001),
    "mean of log of noisy reading": R_true * np.exp(-noise**2 / 2),
}
shifts = {name: gauss_newton(np.log(R) + A @ mu, inv_C, theta_true) - theta_true
          for name, R in effects.items()}
assert np.all(np.abs(gauss_newton(signal + A @ mu, inv_C, start, 12) - theta_true)
              < 1e-6 * sd)

print(f"true thickness {theta_true[0]:.1f} nm, index at 633 nm {theta_true[1]:.3f}, "
      f"angle {angle:.0f} deg")
print(f"data: {n_data} points, {wavelength[0]:.0f}-{wavelength[-1]:.0f} nm, "
      f"noise of ln R {noise}")
print(f"film dispersion coefficient {dispersion:.0f} nm^2")
print("drift prior means (ln R):", mu)
print("drift prior std devs (ln R):", prior_sd)
print("drift put into the scan (ln R):", eta_true)
for lam in (500, 600, 700, 850):
    i = np.argmin(abs(wavelength - lam))
    print(f"R at {lam} nm {R_true[i]:.4f}; silicon index {n_si[i]:.3f}")
sd_joint = main.sd_all[:2]
print(f"joint fit: t = {main.joint[0]:.5f} +/- {sd_joint[0]:.5f} nm")
print(f"joint fit: n = {main.joint[1]:.6f} +/- {sd_joint[1]:.6f}")
print(f"reduced fit: t = {reduced[0]:.5f} +/- {sd[0]:.5f} nm")
print(f"reduced fit: n = {reduced[1]:.6f} +/- {sd[1]:.6f}")
print(f"correlation of t and n: joint {main.cov_joint[0, 1] / np.prod(sd_joint):.5f}, "
      f"reduced {main.cov[0, 1] / np.prod(sd):.5f}")
print(f"minimum chi2: joint {main.chi2[0]:.5f}, reduced {main.chi2[1]:.5f}")
print("drift from joint fit (ln R):", np.round(main.joint[2:], 5))
print("drift recovered from reduced fit (ln R):", np.round(main.eta, 5))
print("drift std devs after fit (ln R):", np.round(main.sd_all[2:], 5))
for name, F in (("drift fixed", info_fixed), ("drift marginalised", info_marg)):
    print(f"information, {name}: tt {F[0, 0]:.2f} nm^-2, tn {F[0, 1]:.1f} nm^-1, "
          f"nn {F[1, 1]:.0f}")
print(f"full-Hessian std dev of t: joint {main.full_joint[0, 0]**0.5:.5f}, "
      f"reduced {main.full_red[0, 0]**0.5:.5f} nm")
print(f"weak design (150 nm, 0 deg): std dev t {weak.sd[0]:.3f} nm, "
      f"n {weak.sd[1]:.4f}, correlation {weak.cov[0, 1] / np.prod(weak.sd):.6f}")
print(f"weak design, variance of t, full Hessian over Gauss-Newton: "
      f"{weak.full_red[0, 0] / weak.cov[0, 0]:.4f}")
for name, case in (("main", main), ("weak", weak)):
    print(f"{name} design: condition number {case.condition:.1e}, curvature gap "
          f"{case.curvature_gap:.1e} (double precision, two steps: "
          f"{case.double_gap[0]:.1e}, {case.double_gap[1]:.1e})")
print(f"Woodbury relative error {woodbury_error:.1e}")
print(f"log marginal density, integral minus formula {integral_error:.1e}")
for name, s in (("fixed drift", sd_fixed), ("Gaussian prior", sd),
                ("free drift", sd_free)):
    print(f"std dev, {name}: t {s[0]:.4f} nm, n {s[1]:.5f}")
print(f"drift ignored, same scan: t = {naive[0]:.3f} nm, n = {naive[1]:.4f}")
print(f"repeated scans: {trials}")
print(f"scatter, full fit: t {scatter[0]:.4f} nm (formula {sd_expected[0]:.4f}), "
      f"n {scatter[1]:.5f} ({sd_expected[1]:.5f})")
print(f"scatter, drift ignored: t {naive_scatter[0]:.4f} nm "
      f"(formula {sd_naive_real[0]:.4f}), n {naive_scatter[1]:.5f} "
      f"({sd_naive_real[1]:.5f})")
print(f"raw-R gain case: noise {raw_noise}, gain std dev {gain_sd}")
print(f"-2 ln(density), 295 minus 300 nm: marginal {marginal_step:.5f}, "
      f"profile {profile_step:.5f}, ln det {logdet_step:.5f}")
print(f"mode shift {mode_shift:.3e} nm, first-order formula {mode_predicted:.3e} nm")
print(f"silicon absorption depth at 850 nm "
      f"{wavelength[-1] / (4 * np.pi * k_si[-1]) / 1000:.1f} um")
print("shifts of the fit from neglected effects:")
for name, s in shifts.items():
    print(f"  {name}: t {s[0]:+.4f} nm, n {s[1]:+.5f}")
print("all tests passed")
```

Printed output:

```
true thickness 300.0 nm, index at 633 nm 2.000, angle 60 deg
data: 71 points, 500-850 nm, noise of ln R 0.003
film dispersion coefficient 15000 nm^2
drift prior means (ln R): [0.01 0.   0.  ]
drift prior std devs (ln R): [0.02  0.01  0.005]
drift put into the scan (ln R): [ 0.025 -0.008  0.004]
R at 500 nm 0.5275; silicon index 4.287
R at 600 nm 0.5026; silicon index 3.949
R at 700 nm 0.0905; silicon index 3.783
R at 850 nm 0.3984; silicon index 3.653
joint fit: t = 299.90788 +/- 0.06726 nm
joint fit: n = 2.000422 +/- 0.000369
reduced fit: t = 299.90788 +/- 0.06726 nm
reduced fit: n = 2.000422 +/- 0.000369
correlation of t and n: joint -0.97470, reduced -0.97470
minimum chi2: joint 50.44673, reduced 50.44673
drift from joint fit (ln R): [ 0.02374 -0.00774  0.00474]
drift recovered from reduced fit (ln R): [ 0.02374 -0.00774  0.00474]
drift std devs after fit (ln R): [0.00086 0.00072 0.00157]
information, drift fixed: tt 7113.99 nm^-2, tn 1309357.2 nm^-1, nn 260467667
information, drift marginalised: tt 4424.38 nm^-2, tn 786078.1 nm^-1, nn 147006005
full-Hessian std dev of t: joint 0.06728, reduced 0.06728 nm
weak design (150 nm, 0 deg): std dev t 6.485 nm, n 0.0745, correlation -0.999621
weak design, variance of t, full Hessian over Gauss-Newton: 1.9576
main design: condition number 1.7e+02, curvature gap 8.4e-23 (double precision, two steps: 6.9e-10, 9.0e-09)
weak design: condition number 1.1e+06, curvature gap 1.8e-18 (double precision, two steps: 2.7e-05, 2.8e-05)
Woodbury relative error 4.6e-14
log marginal density, integral minus formula 2.7e-12
std dev, fixed drift: t 0.0434 nm, n 0.00023
std dev, Gaussian prior: t 0.0673 nm, n 0.00037
std dev, free drift: t 0.0680 nm, n 0.00038
drift ignored, same scan: t = 299.059 nm, n = 2.0052
repeated scans: 2000
scatter, full fit: t 0.0692 nm (formula 0.0672), n 0.00038 (0.00037)
scatter, drift ignored: t 1.4565 nm (formula 1.4564), n 0.00778 (0.00779)
raw-R gain case: noise 0.03, gain std dev 0.05
-2 ln(density), 295 minus 300 nm: marginal 82.14127, profile 82.14812, ln det -0.00685
mode shift -2.099e-04 nm, first-order formula -2.099e-04 nm
silicon absorption depth at 850 nm 17.9 um
shifts of the fit from neglected effects:
  1 nm SiO2 (n=1.46) under film: t +1.1903 nm, n -0.00006
  1 nm half-dense top layer: t +0.5063 nm, n -0.00004
  silicon absorption: t +0.2707 nm, n -0.00073
  stray light 0.0005 in R: t -0.2460 nm, n +0.00133
  wavelength offset 0.2 nm: t -0.1163 nm, n +0.00016
  bandwidth 5 nm: t -0.0780 nm, n +0.00045
  angle offset 0.1 deg: t -0.3517 nm, n +0.00153
  angular spread +/-1 deg: t -0.0963 nm, n +0.00051
  p-polarised light 0.1 percent: t -0.0223 nm, n +0.00012
  film dispersion +10 percent: t +0.2689 nm, n -0.00217
  silicon index +0.001 (about 5 K): t +0.0516 nm, n -0.00028
  mean of log of noisy reading: t +0.0000 nm, n -0.00000
all tests passed
```
